# Efficiency of a symmetric Doherty amplifier between back-off and full power: test program

```python
# Ideal symmetric Doherty amplifier with class-B devices.
# Result under test: drain efficiency eta(x) = (pi/2) x^2 / (3x - 1)
# for 1/2 <= x <= 1, with eta = pi/4 at both ends and minimum 2 pi/9 at x = 2/3.
# x: output voltage amplitude relative to full power (also relative main current).
# Main device -> quarter-wave line (impedance R) -> load R/2 <- peaking device.
# The waveforms and a ladder model of the line supply the independent side.
from types import SimpleNamespace
import numpy as np
from scipy.constants import pi, zero_Celsius
from scipy.optimize import brentq, minimize_scalar

# Rough typical values for a gallium nitride base-station transistor pair
SUPPLY = 50.0              # V
PEAK_CURRENT = 4.0         # A, per device
FREQUENCY = 3.5e9          # Hz
KNEE_300K = 5.0            # V, at peak current
BREAKDOWN = 150.0          # V
CASE_TEMPERATURE = 85.0    # deg C
THERMAL_RESISTANCE = 2.0   # K/W, per device
KNEE_EXPONENT = 1.8        # knee voltage ~ T^exponent
LINE_LOSS_DB = 0.1         # matched loss of the quarter-wave line
OUTPUT_CAPACITANCE = 2e-12 # F, per device
INDUCTOR_Q = 50.0

SAMPLES = 20000
theta = (np.arange(SAMPLES) + 0.5) * 2 * pi / SAMPLES
cosine = np.cos(theta)
half_sine = np.maximum(cosine, 0.0)
full_fundamental = PEAK_CURRENT / 2


def fundamental(current):
    return 2 * np.mean(current * cosine)


def ladder(loss_db):
    """Transfer matrix of a unit-impedance quarter-wave line from small T sections."""
    sections = 4000
    loss_neper = loss_db * np.log(10) / 20
    g = (loss_neper + 0.5j * pi) / sections
    cell = np.array([[1 + g*g/2, g*(1 + g*g/4)], [g, 1 + g*g/2]])
    return np.linalg.matrix_power(cell, sections)


lossless_line = ladder(0.0)
lossy_line = ladder(LINE_LOSS_DB)


def amplifier(x, line=lossless_line, knee=0.0, peaking_supply=SUPPLY):
    """Powers and voltages from sampled waveforms and the solved combiner."""
    impedance = (SUPPLY - knee) / full_fundamental
    load = impedance / 2
    a, b, c, d = line[0, 0], line[0, 1]*impedance, line[1, 0]/impedance, line[1, 1]
    i_main = PEAK_CURRENT * x * half_sine
    i_peak = PEAK_CURRENT * max(2*x - 1, 0.0) * half_sine
    main_phasor = fundamental(i_main)
    peak_phasor = -1j * fundamental(i_peak)
    v_load = (main_phasor + d*peak_phasor) / (c + d/load)
    v_in = a*v_load + b*(v_load/load - peak_phasor)
    rotation = np.exp(1j * theta)
    drain_main = SUPPLY - np.real(v_in * rotation)
    # The peaking waveform is written on its own clock, a quarter period later.
    drain_peak = peaking_supply - np.real(1j * v_load * rotation)
    dc_main = SUPPLY * np.mean(i_main)
    dc_peak = peaking_supply * np.mean(i_peak)
    heat_main = np.mean(drain_main * i_main)
    heat_peak = np.mean(drain_peak * i_peak)
    output = abs(v_load)**2 / (2*load)
    return SimpleNamespace(
        output=output, dc=dc_main + dc_peak, eta=output/(dc_main + dc_peak),
        dc_main=dc_main, dc_peak=dc_peak, heat_main=heat_main, heat_peak=heat_peak,
        swing_main=abs(v_in), swing_load=abs(v_load), drain_max=drain_main.max(),
        impedance=impedance, load=load)


def eta_formula(x):
    return pi/2 * x**2 / (3*x - 1)


# Class-B pulse law
assert abs(fundamental(half_sine) - 0.5) < 1e-7
assert abs(np.mean(half_sine) / fundamental(half_sine) - 2/pi) < 1e-6

# Efficiency, voltages, energy balance and efficiency of each device
for x in np.linspace(0.5, 1.0, 26):
    s = amplifier(x)
    assert abs(s.eta - eta_formula(x)) < 1e-6
    assert abs(s.swing_main - SUPPLY) < 1e-4
    assert abs(s.swing_load - x*SUPPLY) < 1e-4
    assert abs(s.output - x**2 * SUPPLY * full_fundamental) < 1e-3
    assert abs(s.dc - s.heat_main - s.heat_peak - s.output) < 1e-3
    assert abs(1 - s.heat_main/s.dc_main - pi/4) < 1e-5
    if x > 0.51:
        assert abs(1 - s.heat_peak/s.dc_peak - pi*x/4) < 1e-5
    # Cause of the dip: it vanishes when the peaking supply follows its swing.
    assert abs(amplifier(x, peaking_supply=x*SUPPLY).eta - pi/4) < 1e-5
    square_form = 2*pi/9 + pi*(3*x - 2)**2 / (18*(3*x - 1))
    end_form = pi/4 * (1 - (2*x - 1)*(1 - x)/(3*x - 1))
    assert abs(s.eta - square_form) < 1e-6 and abs(s.eta - end_form) < 1e-6
for x in (0.1, 0.3, 0.45):
    assert abs(amplifier(x).eta - pi*x/2) < 1e-6

# Ends and numerical minimum
assert abs(amplifier(0.5).eta - pi/4) < 1e-6
assert abs(amplifier(1.0).eta - pi/4) < 1e-6
lowest = minimize_scalar(lambda x: amplifier(x).eta, bounds=(0.5, 1.0),
                         method="bounded", options={"xatol": 1e-8})
assert abs(lowest.x - 2/3) < 1e-4
assert abs(lowest.fun - 2*pi/9) < 1e-6
scan = np.array([amplifier(x).eta for x in np.linspace(0.5, 1.0, 61)])
assert np.all(np.diff(scan[:21]) < 0) and np.all(np.diff(scan[20:]) > 0)

full = amplifier(1.0)
print(f"Supply {SUPPLY:.0f} V, peak current per device {PEAK_CURRENT:.0f} A")
print(f"Largest fundamental per device: {full_fundamental:.1f} A")
print(f"Line impedance {full.impedance:.1f} ohm, load {full.load:.1f} ohm")
print("x, back-off dB, output W, supply W, efficiency %, peaking device %")
for x in (0.5, 0.6, 2/3, 0.8, 0.9, 1.0):
    s = amplifier(x)
    peaking = f"{100*(1 - s.heat_peak/s.dc_peak):.1f}" if s.dc_peak > 0 else "off"
    print(f"{x:.4f} {abs(20*np.log10(x)):.2f} {s.output:.2f} {s.dc:.2f} "
          f"{100*s.eta:.2f} {peaking}")
print(f"Numerical minimum: x = {lowest.x:.4f}, efficiency {100*lowest.fun:.2f} %")
print(f"Back-off at minimum: {-20*np.log10(lowest.x):.2f} dB")
middle = amplifier(2/3)
print(f"At x=2/3: supply power main {middle.dc_main:.2f} W, "
      f"peaking {middle.dc_peak:.2f} W")
print(f"At x=2/3: heat main {middle.heat_main:.2f} W, peaking {middle.heat_peak:.2f} W")

# A single class-B stage with fixed load, from its waveforms
for x in (0.5, 2/3):
    current = x * half_sine
    single = 1 - np.mean((1 - x*cosine)*current) / np.mean(current)
    assert abs(single - pi*x/4) < 1e-6
    print(f"Single class-B stage at x={x:.4f}: {100*single:.1f} %")

# Knee voltage and self-heating at full power; line and load rechosen for reduced swing
knee_hot = KNEE_300K
for _ in range(100):
    previous = knee_hot
    heat = amplifier(1.0, knee=knee_hot).heat_main
    channel = CASE_TEMPERATURE + zero_Celsius + THERMAL_RESISTANCE * heat
    knee_hot = KNEE_300K * (channel/300.0)**KNEE_EXPONENT
assert abs(knee_hot - previous) < 1e-9
print(f"Case {CASE_TEMPERATURE:.0f} deg C, thermal resistance "
      f"{THERMAL_RESISTANCE:.1f} K/W, knee exponent {KNEE_EXPONENT:.1f}")
print(f"Hot channel: {channel - zero_Celsius:.0f} deg C, heat per device {heat:.1f} W")
for name, knee in (("300 K", KNEE_300K), ("hot", knee_hot)):
    for x in (0.5, 2/3, 1.0):
        assert abs(amplifier(x, knee=knee).eta
                   - (1 - knee/SUPPLY)*eta_formula(x)) < 1e-6
    print(f"Knee {name} {knee:.1f} V: ends {100*amplifier(1.0, knee=knee).eta:.1f} %, "
          f"minimum {100*amplifier(2/3, knee=knee).eta:.1f} %")

# Breakdown
assert full.drain_max < BREAKDOWN
print(f"Peak drain voltage {full.drain_max:.0f} V, rough breakdown {BREAKDOWN:.0f} V")

# Loss of the quarter-wave line with the device currents held fixed;
# x is here the relative main current, no longer exactly the output voltage ratio
print(f"Matched line loss {LINE_LOSS_DB:.1f} dB; x, efficiency %, main swing V:")
for x in (0.5, 2/3, 1.0):
    s = amplifier(x, line=lossy_line)
    assert s.eta < amplifier(x).eta and s.swing_main < SUPPLY
    print(f"  {x:.4f} {100*s.eta:.1f} {s.swing_main:.1f}")

# Inductors tuning out the output capacitances, first order in their loss
reactance = 1 / (2*pi*FREQUENCY*OUTPUT_CAPACITANCE)
shunt = INDUCTOR_Q * reactance
print(f"Frequency {FREQUENCY/1e9:.1f} GHz, output capacitance "
      f"{OUTPUT_CAPACITANCE*1e12:.1f} pF, inductor Q {INDUCTOR_Q:.0f}")
print(f"Capacitive reactance {reactance:.1f} ohm, loss resistance {shunt:.0f} ohm")
for x in (0.5, 2/3, 1.0):
    s = amplifier(x)
    lost = (s.swing_main**2 + s.swing_load**2) / (2*shunt)
    print(f"Inductor loss at x={x:.4f}: {100*lost/s.output:.1f} % of output")


# Class-C peaking device: conducts only above half of the full drive.
# To reach the main device's full fundamental at the same full drive, it must be
# 2.56 times larger than the main device; scale contains this factor.
def class_c_pulse(drive):
    return np.maximum(drive*cosine - 0.5, 0.0)


scale = full_fundamental / fundamental(class_c_pulse(1.0))
angle = pi/3
ratio_c = np.mean(class_c_pulse(1.0)) / fundamental(class_c_pulse(1.0))
ratio_c_formula = ((np.sin(angle) - angle*np.cos(angle))
                   / (angle - np.sin(angle)*np.cos(angle)))
assert abs(ratio_c - ratio_c_formula) < 1e-6


def eta_class_c(x):
    """Drive shaped so that the peaking fundamental stays (2x-1) of its maximum."""
    target = (2*x - 1) * full_fundamental
    drive = brentq(lambda a: scale*fundamental(class_c_pulse(a)) - target, 0.5, 1.01)
    dc_current = np.mean(PEAK_CURRENT*x*half_sine) + scale*np.mean(class_c_pulse(drive))
    return amplifier(x).output / (SUPPLY * dc_current)


grid = np.linspace(0.51, 1.0, 99)
class_c_curve = np.array([eta_class_c(x) for x in grid])
assert np.all(class_c_curve > eta_formula(grid))
place = int(np.argmin(class_c_curve))
print(f"dc/fundamental at full drive: class B "
      f"{np.mean(half_sine)/fundamental(half_sine):.4f}, class C {ratio_c:.4f}")
print(f"Class-C peaking, shaped drive: full power {100*class_c_curve[-1]:.1f} %")
print(f"  minimum {100*class_c_curve[place]:.1f} % at x = {grid[place]:.2f}")
print(f"  peak current of peaking device {scale*class_c_pulse(1.0).max():.2f} A")
required = np.array([2*x - scale*fundamental(class_c_pulse(x))/full_fundamental
                     for x in grid])
assert required.max() > 1.0
print(f"Class-C peaking, common drive, larger peaking device: main swing needed up to "
      f"{100*required.max():.1f} % of supply")
print(f"  reached at x = {grid[int(np.argmax(required))]:.2f}")
print("OK")
```

It prints:

```
Supply 50 V, peak current per device 4 A
Largest fundamental per device: 2.0 A
Line impedance 25.0 ohm, load 12.5 ohm
x, back-off dB, output W, supply W, efficiency %, peaking device %
0.5000 6.02 25.00 31.83 78.54 off
0.6000 4.44 36.00 50.93 70.69 47.1
0.6667 3.52 44.44 63.66 69.81 52.4
0.8000 1.94 64.00 89.13 71.81 62.8
0.9000 0.92 81.00 108.23 74.84 70.7
1.0000 0.00 100.00 127.32 78.54 78.5
Numerical minimum: x = 0.6667, efficiency 69.81 %
Back-off at minimum: 3.52 dB
At x=2/3: supply power main 42.44 W, peaking 21.22 W
At x=2/3: heat main 9.11 W, peaking 10.11 W
Single class-B stage at x=0.5000: 39.3 %
Single class-B stage at x=0.6667: 52.4 %
Case 85 deg C, thermal resistance 2.0 K/W, knee exponent 1.8
Hot channel: 129 deg C, heat per device 22.1 W
Knee 300 K 5.0 V: ends 70.7 %, minimum 62.8 %
Knee hot 8.5 V: ends 65.2 %, minimum 58.0 %
Peak drain voltage 100 V, rough breakdown 150 V
Matched line loss 0.1 dB; x, efficiency %, main swing V:
  0.5000 75.0 49.2
  0.6667 67.5 49.3
  1.0000 76.8 49.4
Frequency 3.5 GHz, output capacitance 2.0 pF, inductor Q 50
Capacitive reactance 22.7 ohm, loss resistance 1137 ohm
Inductor loss at x=0.5000: 5.5 % of output
Inductor loss at x=0.6667: 3.6 % of output
Inductor loss at x=1.0000: 2.2 % of output
dc/fundamental at full drive: class B 0.6366, class C 0.5575
Class-C peaking, shaped drive: full power 83.7 %
  minimum 73.7 % at x = 0.64
  peak current of peaking device 5.12 A
Class-C peaking, common drive, larger peaking device: main swing needed up to 108.7 % of supply
  reached at x = 0.67
OK
```
